# Ising model, lattice gas and binary alloy: one dictionary

I want to read three lattice models as one: a gas of particles on sites, a magnet of spins $s=\pm1$, and an alloy of atoms A and B. I derive the translation of every parameter, then apply it to the ordering of CuZn on the bcc lattice.

## Premises and conventions

- The lattice has $N$ equivalent sites and periodic boundaries. Each site has $z$ distinct nearest neighbours, so there are $Nz/2$ bonds. A sum over $\langle ij\rangle$ counts each bond once.
- Each site has the fixed volume $v_0$, so $V=Nv_0$. I write $\beta=1/(k_BT)$.
- The Ising energy and its free energy per site are
$$H_I=-J\sum_{\langle ij\rangle}s_is_j-h\sum_i s_i,\qquad f(T,h)=-\lim_{N\to\infty}\frac{k_BT}{N}\ln\sum_{\{s\}}e^{-\beta H_I}.$$
 The magnetisation per site is $m=-\partial f/\partial h$. Positive $J$ favours equal neighbours. Both $J$ and $h$ are energies.
- In the lattice gas $n_i=0$ or $1$, and $\varepsilon>0$ means attraction. The grand-canonical weight is $e^{-\beta H}$ with
$$H=-\varepsilon\sum_{\langle ij\rangle}n_in_j-\mu\sum_i n_i .$$
 The chemical potential $\mu$ is defined by this weight: a lone particle on a given site contributes $e^{\beta\mu}$.
- In the alloy every site holds one atom, A or B. The energy is a sum of bond energies $V_{AA}$, $V_{BB}$ and $V_{AB}$, which depend neither on temperature nor on composition.

## From occupation numbers to spins

I set $n_i=(1+s_i)/2$, which sends an empty site to $s_i=-1$ and a filled one to $s_i=+1$. For one bond,
$$n_in_j=\tfrac14\left(1+s_i+s_j+s_is_j\right).$$
Now I sum over bonds. The constant appears $Nz/2$ times. Each $s_i$ appears once for every bond that ends on site $i$, which is $z$ times. Hence
$$\sum_{\langle ij\rangle}n_in_j=\frac{Nz}{8}+\frac z4\sum_i s_i+\frac14\sum_{\langle ij\rangle}s_is_j .$$
The particle number is $\sum_i n_i=N/2+\tfrac12\sum_i s_i$. Inserting both sums gives
$$H=-\frac{\varepsilon}{4}\sum_{\langle ij\rangle}s_is_j-\left(\frac{\mu}{2}+\frac{z\varepsilon}{4}\right)\sum_i s_i-N\left(\frac{\mu}{2}+\frac{z\varepsilon}{8}\right).$$
The first two terms have the form of $H_I$, so
$$J=\frac{\varepsilon}{4},\qquad h=\frac{\mu}{2}+\frac{z\varepsilon}{4}.$$
The last term is the same for all configurations. It cancels from every average, but it stays in the pressure.

## Density and pressure

The mean occupation follows by averaging the substitution itself:
$$\rho=\langle n_i\rangle=\frac{1+m}{2}.$$

For the pressure I use $PV=k_BT\ln\Xi$ in the limit of large $N$, where $\Xi=\sum_{\{n\}}e^{-\beta H}$. The constant term factors out of $\Xi$:
$$\Xi=e^{\beta N(\mu/2+z\varepsilon/8)}\sum_{\{s\}}e^{-\beta H_I}.$$
Taking the logarithm, multiplying by $k_BT$ and dividing by $N$, I get
$$Pv_0=-f(T,h)+\frac{\mu}{2}+\frac{z\varepsilon}{8}.$$

Two checks fix the signs. First, thermodynamics demands $\rho=\partial(Pv_0)/\partial\mu$ at fixed $T$. Since $\partial h/\partial\mu=\tfrac12$, the right-hand side gives $\tfrac12m+\tfrac12$, as required. Second, for $\mu\to-\infty$ the lattice empties and all spins point down. Then $f\to-zJ/2+h=\mu/2+z\varepsilon/8$, and the pressure tends to zero.

## Where gas and liquid coexist

Let $\varepsilon>0$, so that $J>0$. Coexistence means that two densities share the same $T$, $\mu$ and $P$. In spin language, $m$ must jump as $h$ passes some value.

The Lee–Yang theorem holds for ferromagnetic pair couplings. It places the zeros of the Ising partition function on the imaginary $h$ axis, so $f$ is analytic at every real $h\neq0$. A jump therefore requires $h=0$, which means
$$\mu_{\text{coex}}=-\frac{z\varepsilon}{2}.$$
This is a line of coexistence at those temperatures at which the spontaneous magnetisation $m_0(T)=m(T,h\to0^+)$ is positive. Reversing all spins changes $h$ to $-h$ and leaves $f$ unchanged, so the limit from below is $-m_0$. The two densities are
$$\rho_{\text{liquid}}=\frac{1+m_0}{2},\qquad \rho_{\text{gas}}=\frac{1-m_0}{2},$$
and their sum is 1. On this line $\mu/2=-z\varepsilon/4$, so the vapour pressure obeys
$$Pv_0=-f(T,0)-\frac{z\varepsilon}{8}.$$

## The dictionary tested on a chain

In one dimension $z=2$, and both models can be solved separately. I do so to test the additive terms in the pressure.

With $\kappa=\beta J$ and $L=\beta h$, the Ising transfer matrix has diagonal entries $e^{\kappa+L}$ and $e^{\kappa-L}$ and off-diagonal entries $e^{-\kappa}$. Its trace is $2e^\kappa\cosh L$ and its determinant is $e^{2\kappa}-e^{-2\kappa}$. The larger eigenvalue is
$$\lambda_I=e^\kappa\left[\cosh L+\sqrt{\sinh^2L+e^{-4\kappa}}\right],\qquad -\beta f=\ln\lambda_I .$$

The gas transfer matrix has entries $e^{\beta\varepsilon nn'+\beta\mu(n+n')/2}$. With $w=e^{\beta(\mu+\varepsilon)}$ and $v=e^{\beta\mu}$, its trace is $1+w$ and its determinant is $w-v$. Its larger eigenvalue is
$$\lambda_g=\tfrac12\left[1+w+\sqrt{(1-w)^2+4v}\right],\qquad \beta Pv_0=\ln\lambda_g .$$

The dictionary says $L=\beta(\mu+\varepsilon)/2$, so $w=e^{2L}$. This gives $1+w=2\sqrt w\cosh L$ and $(1-w)^2=4w\sinh^2L$. It also says $\kappa=\beta\varepsilon/4$, so $v=we^{-4\kappa}$. Therefore
$$\lambda_g=\sqrt w\left[\cosh L+\sqrt{\sinh^2L+e^{-4\kappa}}\right]=\sqrt w\,e^{-\kappa}\lambda_I .$$
The prefactor is $\sqrt w\,e^{-\kappa}=e^{\beta(\mu/2+\varepsilon/4)}$. Its logarithm, divided by $\beta$, is $\mu/2+z\varepsilon/8$ at $z=2$, which confirms the additive terms.

Differentiating $\ln\lambda_g$ with respect to $\beta\mu$ gives the density of the chain:
$$\rho=\frac12\left[1+\frac{\sinh L}{\sqrt{\sinh^2L+e^{-\beta\varepsilon}}}\right].$$
At $T>0$ the square root is positive for all real $L$, so $\rho$ is continuous in $\mu$. The chain passes through $\rho=\tfrac12$ at $\mu=-\varepsilon$ without a jump: here $m_0=0$.

## The binary alloy

I let $s_i=+1$ stand for A and $s_i=-1$ for B. Then $(1+s_i)/2$ indicates an A atom and $(1-s_i)/2$ a B atom. The energy of one bond is
$$V_{ij}=\frac{V_{AA}}4(1+s_i)(1+s_j)+\frac{V_{BB}}4(1-s_i)(1-s_j)+\frac{V_{AB}}4\left[(1+s_i)(1-s_j)+(1-s_i)(1+s_j)\right].$$
The last bracket equals $2-2s_is_j$. Collecting powers of the spins,
$$V_{ij}=\frac{V_{AA}+V_{BB}+2V_{AB}}4+\frac{V_{AA}-V_{BB}}4(s_i+s_j)-Js_is_j,$$
$$J=\frac{2V_{AB}-V_{AA}-V_{BB}}4 .$$

If the alloy exchanges atoms with reservoirs, I subtract $\mu_AN_A+\mu_BN_B$ from the energy. This adds $-\tfrac12(\mu_A-\mu_B)\sum_is_i$ and a constant. Each spin also collects the linear bond term $z$ times, so
$$h=\frac{\mu_A-\mu_B}2-\frac z4\left(V_{AA}-V_{BB}\right).$$
At fixed composition $\sum_is_i$ is fixed, and the field term is a constant.

The lattice gas is the special case in which A is a particle and B a vacancy: $V_{AA}=-\varepsilon$, $V_{AB}=V_{BB}=0$, $\mu_A=\mu$, $\mu_B=0$. The two formulas then return $J=\varepsilon/4$ and $h=\mu/2+z\varepsilon/4$.

## The regular-solution parameter

Let $x$ be the fraction of A, and let $N_{AB}$ be the number of unlike bonds. Counting the bond ends on A atoms gives $2N_{AA}+N_{AB}=zxN$. The B atoms give $2N_{BB}+N_{AB}=z(1-x)N$. I eliminate $N_{AA}$ and $N_{BB}$ from the energy and subtract the energies of the pure crystals, $zxNV_{AA}/2$ and $z(1-x)NV_{BB}/2$. What remains is
$$\Delta E=N_{AB}\left(V_{AB}-\frac{V_{AA}+V_{BB}}2\right)=2JN_{AB}.$$
Each unlike bond thus costs $2J$, in any configuration.

The regular solution adds one premise: sites are occupied independently, each by A with probability $x$. A bond is then unlike with probability $2x(1-x)$, and the mean number of unlike bonds is $Nzx(1-x)$. So
$$\frac{\Delta E}{N}=\Omega x(1-x),\qquad \Omega=2zJ .$$
Here $\Omega$ is an energy per site. With the entropy of independent sites, the free energy of mixing per site is
$$g_{\text{mix}}=\Omega x(1-x)+k_BT\left[x\ln x+(1-x)\ln(1-x)\right],$$
$$\frac{\partial^2g_{\text{mix}}}{\partial x^2}=-2\Omega+\frac{k_BT}{x(1-x)} .$$
For $J>0$ the curvature at $x=\tfrac12$ turns negative below $k_BT=\Omega/2$, and the alloy separates. For $J<0$ the curvature is positive at all $x$ and $T>0$. A uniform solution with $J<0$ does not separate, so I have to look for order between sublattices.

## Ordering on the bcc lattice

The bcc lattice consists of two simple cubic sublattices, $a$ (cube corners) and $b$ (cube centres). All $z$ = 8 nearest neighbours of a site lie on the other sublattice.

Let $J<0$ and $h=0$. I define $\sigma_i=s_i$ on $a$ and $\sigma_i=-s_i$ on $b$. Each bond joins $a$ to $b$, so $s_is_j=-\sigma_i\sigma_j$ and
$$-J\sum_{\langle ij\rangle}s_is_j=-\lvert J\rvert\sum_{\langle ij\rangle}\sigma_i\sigma_j .$$
The partition function is that of a ferromagnet with coupling $\lvert J\rvert$. Its spontaneous magnetisation becomes the order parameter of the alloy, with A atoms preferring one sublattice.

To obtain a temperature I make the mean-field premise: occupations are independent, with probability $p_a=(1+\eta)/2$ for A on $a$ and $p_b=(1-\eta)/2$ on $b$. The composition is then $x=\tfrac12$ for every $\eta$. A bond is unlike with probability
$$p_a(1-p_b)+(1-p_a)p_b=\frac{1+\eta^2}2 .$$
Multiplying by $2J$ and by $z/2$ bonds per site gives the mixing energy $zJ(1+\eta^2)/2=\Omega(1+\eta^2)/4$. Both sublattices have the same entropy per site, so
$$g(\eta)=\frac\Omega4(1+\eta^2)+k_BT\left[\frac{1+\eta}2\ln\frac{1+\eta}2+\frac{1-\eta}2\ln\frac{1-\eta}2\right].$$
Its derivative is
$$g'(\eta)=\frac{\Omega\eta}2+k_BT\,\operatorname{artanh}\eta .$$

I define $T_o$ by $k_BT_o=-\Omega/2=z\lvert J\rvert$. For $\eta>0$,
$$\frac{g'(\eta)}{k_BT\,\eta}=\frac{\operatorname{artanh}\eta}\eta-\frac{T_o}T .$$
The series $\operatorname{artanh}\eta/\eta=1+\eta^2/3+\eta^4/5+\dots$ rises from 1 without bound as $\eta$ goes from 0 to 1. If $T\ge T_o$, then $g'>0$ for $\eta>0$ and the minimum is $\eta=0$. If $T<T_o$, then $g'$ changes from negative to positive at one value of $\eta$ between 0 and 1, and this is the minimum. It solves
$$\eta=\tanh\left(\frac{T_o}T\,\eta\right).$$
The state with $-\eta$ has the same free energy and exchanges the roles of $a$ and $b$.

## The dictionary in one table

| Ising | Lattice gas | Binary alloy |
|---|---|---|
| $s=+1$, $s=-1$ | filled, empty | A, B |
| $J$ | $\varepsilon/4$ | $(2V_{AB}-V_{AA}-V_{BB})/4$ |
| $h$ | $\mu/2+z\varepsilon/4$ | $(\mu_A-\mu_B)/2-z(V_{AA}-V_{BB})/4$ |
| $(1+m)/2$ | $\rho$ | $x$ |
| $2zJ$ | $z\varepsilon/2$ | $\Omega$ |

## Numerical illustration: a model of CuZn

I take A = Cu and B = Zn in equal numbers on the bcc lattice, with $z$ = 8. I assume an ordering temperature $T_o$ of 740 K and use the mean-field relation to find the bond energies that produce it. The results belong to this model.

From $\Omega=-2k_BT_o$ I get a regular-solution parameter of −128 meV per site. Dividing by $2z$ gives $J$ = −7.97 meV. The combination $2V_{AB}-V_{AA}-V_{BB}$ is −31.9 meV, and each Cu–Zn bond changes the energy by $2J$ = −15.9 meV. The negative sign favours unlike neighbours.

Now I set the temperature to 720 K, below $T_o$. The equation for the order parameter has the positive solution $\eta$ = 0.282. Copper then occupies a fraction 0.641 of sublattice $a$ and 0.359 of sublattice $b$. The fraction of unlike bonds is 0.540, compared with $\tfrac12$ in the disordered state. Order changes the energy by $\Omega\eta^2/4$ = −2.53 meV per site.

Read as a lattice gas of Cu atoms, the same model has $\varepsilon$ = −31.9 meV, a repulsion between neighbours. The condition $h=0$ places its half-filled state at $\mu=-z\varepsilon/2=-\Omega$ = 128 meV. Since $\varepsilon<0$, this point is the centre of sublattice ordering and not a coexistence of gas and liquid.